# Where a polar dielectric stops reflecting: silica above its reststrahlen band: verification in Python

```python
"""Reflectionless wavenumber of a polar dielectric above its reststrahlen band.

Result under test: a half-space with one undamped infrared mode, facing vacuum,
has zero normal-incidence reflectance only at
    nu0 = sqrt((e*L**2 - T**2)/(e - 1)),
T, L : transverse and longitudinal wavenumbers (cm^-1), L > T
e    : electronic relative permittivity, e > 1
S    : mode strength (cm^-2), permittivity = e + S/(T**2 - nu**2)
Fields vary as exp(-i omega t); polarization is divided by vacuum permittivity.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

T, L, e = 1076.0, 1256.0, 2.1
S = e * (L**2 - T**2)
nu0 = np.sqrt((e * L**2 - T**2) / (e - 1))

# Rough trial values for effects left out of the ideal model. A constant
# damping as large as the band width can greatly overstate silica's loss at nu0.
gamma = 70.0                                  # damping, cm^-1
lower_modes = [(460.0, 510.0), (800.0, 820.0)]  # transverse, longitudinal
shoulder, share = 1200.0, 0.10                # position, strength share
n_si, thickness_um = 3.42, 1.0


def root_index(eps):
    """Square root on the decaying branch."""
    n = np.sqrt(complex(eps))
    return -n if n.imag < 0 else n


def permittivity(nu, damping=0.0, part=0.0, lower=False):
    """Oscillator response; total strength keeps the upper zero at L."""
    strength = e / ((1 - part) / (L**2 - T**2)
                    + part / (L**2 - shoulder**2))
    loss = 1j * damping * nu
    eps = e - strength * ((1 - part) / (nu**2 - T**2 + loss)
                          + (part / (nu**2 - shoulder**2 + loss)
                             if part else 0.0))
    if lower:
        for t_mode, l_mode in lower_modes:
            eps *= (nu**2 - l_mode**2) / (nu**2 - t_mode**2)
    return eps


def surface_amplitude(eps, angle=0.0, polarization="s"):
    """Solve the two tangential-field continuity equations."""
    q_in = np.cos(angle)
    q_out = root_index(eps - np.sin(angle)**2)
    if polarization == "p":
        q_out = q_out / eps
    matrix = np.array([[1, -1], [q_in, q_out]], dtype=complex)
    return np.linalg.solve(matrix, np.array([-1, q_in], dtype=complex))[0]


def reflectance(nu, **model):
    return abs(surface_amplitude(permittivity(nu, **model)))**2


def film_on_silicon(nu, depth_um, damping=0.0):
    """Reflectance and transmittance into silicon by field matching."""
    n = root_index(permittivity(nu, damping=damping))
    phase = 2 * np.pi * n * nu * depth_um * 1e-4
    fwd, back = np.exp(1j * phase), np.exp(-1j * phase)
    matrix = np.array([[1, -1, -1, 0],
                       [1, n, -n, 0],
                       [0, fwd, back, -1],
                       [0, n * fwd, -n * back, -n_si]], dtype=complex)
    r, _, _, t = np.linalg.solve(matrix, np.array([-1, 1, 0, 0], complex))
    return abs(r)**2, n_si * abs(t)**2


# Free longitudinal motion with D = 0 must return after whole periods of L.
# Time is scaled so that the transverse angular frequency is one.
s = S / T**2
period_L = 2 * np.pi * T / L
free = solve_ivp(lambda t, y: [y[1], -y[0] + s * (-y[0] / e)],
                 (0, 10 * period_L), [1.0, 0.0], rtol=1e-10, atol=1e-12)
assert np.allclose(free.y[:, -1], [1, 0], atol=1e-6)

# Driven motion at nu0: lattice and electronic polarizations cancel.
w0 = nu0 / T
times = np.linspace(0, 40 * np.pi / w0, 800)
driven = solve_ivp(lambda t, y: [y[1], -y[0] + s * np.cos(w0 * t)],
                   (0, times[-1]), [-(e - 1), 0.0], t_eval=times,
                   rtol=1e-10, atol=1e-12)
total_polarization = (e - 1) * np.cos(w0 * times) + driven.y[0]
assert np.max(np.abs(total_polarization)) < 1e-6

# Zero of the matched reflection amplitude, found without the formula.
nu_root = brentq(lambda v: surface_amplitude(permittivity(v)).real,
                 L + 1, 3000, xtol=1e-10)
assert abs(nu_root - nu0) < 1e-6

# Total reflection in the band, no zero below it, one zero above it.
band = [reflectance(v) for v in np.linspace(T + 1, L - 1, 200)]
assert np.allclose(band, 1, atol=1e-10)
below = [reflectance(v) for v in np.linspace(1, T - 1, 600)]
R_static = abs(surface_amplitude(permittivity(0.0)))**2
assert min(below) >= R_static > 0.01
above = np.array([surface_amplitude(permittivity(v)).real
                  for v in np.linspace(L + 1, 10000, 2000)])
assert np.all(np.diff(above) < 0)
assert np.count_nonzero(above[:-1] * above[1:] < 0) == 1

# Oblique incidence: s and p reflections both vanish at nu0; at 1.1 nu0
# and 60 degrees the s reflection does not.
for degrees in (20, 60, 80):
    for pol in ("s", "p"):
        amp = surface_amplitude(permittivity(nu0), np.radians(degrees), pol)
        assert abs(amp)**2 < 1e-12
assert abs(surface_amplitude(permittivity(1.1 * nu0),
                             np.radians(60), "s"))**2 > 1e-3

# Slope of the permittivity.
slope = 2 * nu0 * (e - 1)**2 / S
slope_fd = (permittivity(nu0 + 0.01) - permittivity(nu0 - 0.01)).real / 0.02
assert abs(slope / slope_fd - 1) < 1e-6

# Damping and the small-reflectance estimate.
eps_damped = permittivity(nu0, damping=gamma)
R_damped = reflectance(nu0, damping=gamma)
R_estimate = abs(eps_damped - 1)**2 / 16
assert abs(R_estimate / R_damped - 1) < 0.05
absorption_um = 1e4 / (4 * np.pi * nu0 * root_index(eps_damped).imag)


def minimum(**model):
    return minimize_scalar(lambda v: reflectance(v, **model),
                           bounds=(L + 10, 1700), method="bounded",
                           options={"xatol": 1e-6})


def unit_crossing(**model):
    return brentq(lambda v: permittivity(v, **model).real - 1, L + 1, 3000)


damped_min = minimum(damping=gamma)
assert damped_min.fun > 1e-5
nu_lower = unit_crossing(lower=True)
nu_shoulder = unit_crossing(part=share)
assert nu_lower > nu0 > nu_shoulder
shift_linear = (1 - permittivity(nu0, lower=True).real) / slope
assert abs(shift_linear / (nu_lower - nu0) - 1) < 0.15
full_min = minimum(damping=gamma, part=share, lower=True)

# An undamped film at nu0 leaves the reflectance of bare silicon.
R_silicon = abs(surface_amplitude(n_si**2))**2
for depth in (0.3, 1.0, 2.7):
    R_film, T_film = film_on_silicon(nu0, depth)
    assert abs(R_film - R_silicon) < 1e-10
    assert abs(R_film + T_film - 1) < 1e-10
assert abs(film_on_silicon(1800.0, 1.0)[0] - R_silicon) > 0.01
R_lossy, T_lossy = film_on_silicon(nu0, thickness_um, gamma)
absorbed = 1 - R_lossy - T_lossy
assert absorbed > 0

print(f"Transverse wavenumber T: {T:.0f} cm^-1")
print(f"Longitudinal wavenumber L: {L:.0f} cm^-1")
print(f"Electronic permittivity e: {e:.1f} (no unit)")
print(f"T squared: {T**2:.0f} cm^-2")
print(f"L squared: {L**2:.0f} cm^-2")
print(f"L squared minus T squared: {L**2 - T**2:.0f} cm^-2")
print(f"Mode strength S: {S:.0f} cm^-2")
print(f"e L^2 - T^2: {e * L**2 - T**2:.1f} cm^-2")
print(f"nu0 squared: {nu0**2:.0f} cm^-2")
print(f"Reflectionless wavenumber nu0: {nu0:.1f} cm^-1")
print(f"Root from field matching: {nu_root:.1f} cm^-1")
print(f"Vacuum wavelength at nu0: {1e4 / nu0:.3f} um")
print(f"Distance of nu0 above L: {nu0 - L:.1f} cm^-1")
print(f"Static permittivity of model: {permittivity(0.0).real:.3f} (no unit)")
print(f"Static-limit reflectance: {R_static:.4f} (fraction)")
for v in (1150.0, 1300.0, 1500.0, 2000.0):
    print(f"At {v:.0f} cm^-1: permittivity {permittivity(v).real:.3f}, "
          f"reflectance {reflectance(v):.4f} (fraction)")
R_high = abs(surface_amplitude(e))**2
print(f"High-wavenumber reflectance: {R_high:.4f} (fraction)")
print(f"Permittivity slope at nu0: {slope:.5f} per cm^-1")
for trial in (2.0, 2.2):
    moved = np.sqrt((trial * L**2 - T**2) / (trial - 1))
    print(f"nu0 if e = {trial:.1f}: {moved:.1f} cm^-1")
print(f"Rough damping: {gamma:.0f} cm^-1")
print(f"Damped permittivity at nu0: {eps_damped.real:.4f} "
      f"+ {eps_damped.imag:.4f} i (no unit)")
print(f"Damped reflectance at nu0: {R_damped:.5f} (fraction)")
print(f"Small-reflectance estimate: {R_estimate:.5f} (fraction)")
print(f"Damped minimum position: {damped_min.x:.1f} cm^-1")
print(f"Damped minimum reflectance: {damped_min.fun:.5f} (fraction)")
print(f"Intensity absorption length at nu0: {absorption_um:.1f} um")
for t_mode, l_mode in lower_modes:
    print(f"Rough lower mode pair: {t_mode:.0f} / {l_mode:.0f} cm^-1")
print(f"nu0 with lower modes: {nu_lower:.1f} cm^-1")
print(f"Linear estimate of that shift: {shift_linear:.1f} cm^-1")
print(f"Rough shoulder position: {shoulder:.0f} cm^-1")
print(f"Rough shoulder strength share: {100 * share:.0f} percent")
print(f"nu0 with shoulder: {nu_shoulder:.1f} cm^-1")
print(f"Minimum with all three effects: {full_min.x:.1f} cm^-1")
print(f"Reflectance at that minimum: {full_min.fun:.5f} (fraction)")
print(f"Rough silicon index: {n_si:.2f} (no unit)")
print(f"Film thickness: {thickness_um:.1f} um")
print(f"Bare silicon reflectance: {R_silicon:.4f} (fraction)")
R_ideal = film_on_silicon(nu0, thickness_um)[0]
print(f"Undamped film on silicon at nu0, R: {R_ideal:.4f} (fraction)")
print(f"Damped film on silicon at nu0, R: {R_lossy:.4f} (fraction)")
print(f"Power absorbed in damped film: {absorbed:.4f} (fraction)")
print("PASS")
```

Output:

```
Transverse wavenumber T: 1076 cm^-1
Longitudinal wavenumber L: 1256 cm^-1
Electronic permittivity e: 2.1 (no unit)
T squared: 1157776 cm^-2
L squared: 1577536 cm^-2
L squared minus T squared: 419760 cm^-2
Mode strength S: 881496 cm^-2
e L^2 - T^2: 2155049.6 cm^-2
nu0 squared: 1959136 cm^-2
Reflectionless wavenumber nu0: 1399.7 cm^-1
Root from field matching: 1399.7 cm^-1
Vacuum wavelength at nu0: 7.144 um
Distance of nu0 above L: 143.7 cm^-1
Static permittivity of model: 2.861 (no unit)
Static-limit reflectance: 0.0660 (fraction)
At 1150 cm^-1: permittivity -3.251, reflectance 1.0000 (fraction)
At 1300 cm^-1: permittivity 0.444, reflectance 0.0402 (fraction)
At 1500 cm^-1: permittivity 1.293, reflectance 0.0041 (fraction)
At 2000 cm^-1: permittivity 1.790, reflectance 0.0209 (fraction)
High-wavenumber reflectance: 0.0336 (fraction)
Permittivity slope at nu0: 0.00384 per cm^-1
nu0 if e = 2.0: 1413.3 cm^-1
nu0 if e = 2.2: 1388.3 cm^-1
Rough damping: 70 cm^-1
Damped permittivity at nu0: 1.0162 + 0.1325 i (no unit)
Damped reflectance at nu0: 0.00109 (fraction)
Small-reflectance estimate: 0.00111 (fraction)
Damped minimum position: 1405.2 cm^-1
Damped minimum reflectance: 0.00106 (fraction)
Intensity absorption length at nu0: 8.7 um
Rough lower mode pair: 460 / 510 cm^-1
Rough lower mode pair: 800 / 820 cm^-1
nu0 with lower modes: 1414.1 cm^-1
Linear estimate of that shift: 13.4 cm^-1
Rough shoulder position: 1200 cm^-1
Rough shoulder strength share: 10 percent
nu0 with shoulder: 1366.3 cm^-1
Minimum with all three effects: 1384.8 cm^-1
Reflectance at that minimum: 0.00113 (fraction)
Rough silicon index: 3.42 (no unit)
Film thickness: 1.0 um
Bare silicon reflectance: 0.2998 (fraction)
Undamped film on silicon at nu0, R: 0.2998 (fraction)
Damped film on silicon at nu0, R: 0.2749 (fraction)
Power absorbed in damped film: 0.0753 (fraction)
PASS
```
